# Isotropic etching of a hemispherical bump on a flat surface

A solid fills the half-space $z<0$ and carries a bump of the same material, the half ball of radius $R$ centred on the origin. Gas fills the rest of space. With $\rho$ the distance from the vertical axis, the gas region is

$$G=\{\,z\ge 0,\ \rho^2+z^2\ge R^2\,\}.$$

The solid is etched isotropically: each exposed surface element recedes along its own normal, at a rate that depends neither on its orientation, its position nor its curvature. Progress is measured by $d$, the depth removed from the open flat far from the bump, which therefore lies at $z=-d$. The height $H$ of the bump is measured from this receding flat. The film is thicker than $d$, and the solid is treated as a continuum.

In thermal atomic layer etching the removal comes in cycles. Each cycle takes away a depth $a$, set by surface reactions that run to saturation, so that $d=Na$ after $N$ cycles.

## (a) Which points of the solid survive?

**Problem.** Express isotropic etching as a condition on the distance from a solid point to the gas. Show that successive cycles add up, and that the condition reproduces uniform recession along the normal.

**Solution.** On a smooth surface, removing a thin layer of thickness $a$ along the normal removes the points that lie within $a$ of the gas. The normal is undefined at a sharp edge, such as the circle where the bump meets the flat. There we take the same statement as the definition of isotropic attack: one cycle removes every solid point within distance $a$ of the gas. Attack from an edge then spreads equally in all directions into the solid.

Let $D(p)$ be the distance from a point $p$ to the original gas region $G$. Etching by $d_1$ and then by $d_2$ removes $p$ if and only if $D(p)\le d_1+d_2$. Both directions need an argument.

- Suppose $D(p)\le d_1+d_2$, and let $q$ be the nearest point of $G$. The segment from $q$ to $p$ is no longer than $d_1+d_2$, so it contains a point $p'$ with $|p'-q|\le d_1$ and $|p-p'|\le d_2$. The first etch turns $p'$ into gas, and the second then reaches $p$.
- Suppose $p$ is removed by the end of the second etch. Then it lies within $d_2$ of some $p'$ that lies within $d_1$ of $G$. The triangle inequality gives $D(p)\le d_1+d_2$.

Repeating this for $N$ cycles gives the survival condition

$$D(p)>d,\qquad d=Na .$$

The etched surface is the set $D=d$. To recover its motion, write it as $z=h(\rho,d)$, so that $D(\rho,h(\rho,d))=d$. Differentiating with respect to $d$ and to $\rho$ gives

$$D_z\,h_d=1,\qquad D_\rho+D_z\,h_\rho=0 .$$

Wherever $D$ is differentiable, $|\nabla D|=1$: a step straight towards the nearest gas point lowers $D$ by the length of the step, and by the triangle inequality no step can change $D$ by more than its length. Hence

$$1=D_\rho^2+D_z^2=D_z^2\,(1+h_\rho^2).$$

The gas is above, so $D$ falls as $z$ rises and $D_z$ is negative. Therefore

$$h_d=\frac{1}{D_z}=-\sqrt{1+h_\rho^2}.$$

This is uniform normal recession. A surface inclined at angle $\alpha$ has $h_\rho^2=\tan^2\alpha$, and a layer of unit normal thickness measures $1/\cos\alpha=\sqrt{1+\tan^2\alpha}$ along the vertical. An inclined surface sinks faster than a level one.

## (b) The distance to the gas

**Problem.** Find $D$ for every point of the solid.

**Solution.** Take a solid point $(\rho,z)$ and a gas point $(\rho',z')$ whose azimuths differ by $\Delta\phi$. Their squared distance is

$$\rho^2+\rho'^2-2\rho\rho'\cos\Delta\phi+(z-z')^2 .$$

For given $\rho'$ and $z'$ it is smallest at $\Delta\phi=0$, so the search can be confined to one meridian plane. There are three regions.

*Inside the bump, $z\ge0$.* Let $r=\sqrt{\rho^2+z^2}<R$. Every gas point is at least $R$ from the origin, so its distance from our point is at least $R-r$. The point on the hemisphere straight outward from the origin attains this value:

$$D=R-\sqrt{\rho^2+z^2}.$$

*Below the open flat, $z<0$ and $\rho\ge R$.* All gas has $z'\ge0$, so the distance is at least $-z$. The point vertically above, at $z'=0$, is gas and attains it:

$$D=-z .$$

*Below the bump, $z<0$ and $\rho<R$.* Put $s=\sqrt{\rho'^2+z'^2}\ge R$ and expand:

$$(\rho'-\rho)^2+(z'-z)^2=s^2-2\rho\rho'+\rho^2+z^2+2|z|z' .$$

The last term is not negative, and $\rho'\le s$. The right side is therefore at least $s^2-2\rho s+\rho^2+z^2=(s-\rho)^2+z^2$. Since $s\ge R>\rho$, this is in turn at least $(R-\rho)^2+z^2$. Equality holds at $\rho'=R$, $z'=0$, which is the rim of the bump:

$$D=\sqrt{(R-\rho)^2+z^2}.$$

Material under the bump is thus attacked first from the rim.

## (c) The shape of the etched surface

**Problem.** Find the complete profile for $d<R$ and for $d>R$.

**Solution.** Set $D=d$ in each region. For $\rho\ge R$ the surface is the flat $z=-d$.

For $d<R$, the first region gives a spherical cap,

$$z=\sqrt{(R-d)^2-\rho^2},\qquad \rho\le R-d .$$

The third region gives $(R-\rho)^2+z^2=d^2$ with $z<0$, hence

$$z=-\sqrt{d^2-(R-\rho)^2},\qquad R-d\le\rho\le R .$$

The limits follow from requiring a real root. In a meridian plane this second piece is a quarter circle of radius $d$ centred on the original rim, a concave fillet. It joins the cap at $\rho=R-d$, $z=0$, where both tangents are vertical, and it joins the flat at $\rho=R$, where both are horizontal.

For $d>R$ no point with $z\ge0$ survives, since $D\le R$ there. The root in the fillet formula is now real for all $\rho<R$, so the fillet extends to the axis:

$$z=-\sqrt{d^2-(R-\rho)^2},\qquad 0\le\rho\le R .$$

The foot of the bump stays at $\rho=R$ throughout, although the cap shrinks. With $u=R-\rho$, $dz/du=u/\sqrt{d^2-u^2}$ and $du/d\rho=-1$, so the slope of the fillet is

$$\frac{dz}{d\rho}=-\frac{R-\rho}{\sqrt{d^2-(R-\rho)^2}} .$$

On the axis its magnitude is $R/\sqrt{d^2-R^2}$, which is finite for $d>R$: the bump then ends in a conical point.

## (d) The height of the bump

**Problem.** Find $H(d)$, and explain why its behaviour changes.

**Solution.** For $d\le R$ the top of the cap is at $z=R-d$. Subtracting the level of the flat, $-d$, gives

$$H=(R-d)-(-d)=R,\qquad 0\le d\le R .$$

For $d\ge R$ the top is the fillet at $\rho=0$, at $z=-\sqrt{d^2-R^2}$, so

$$H=d-\sqrt{d^2-R^2},\qquad d\ge R .$$

Both expressions give $R$ at $d=R$.

At first the top and the flat are both level, so they sink at the same rate and their separation cannot change. Meanwhile the bump is being narrowed from its sides. At $d=R$ the attack from the rim arrives at the axis and the level top is gone. From then on the top is a sloping point, which by part (a) sinks at the rate

$$\sqrt{1+\frac{R^2}{d^2-R^2}}=\frac{d}{\sqrt{d^2-R^2}}>1 .$$

This agrees with the derivative of the height, $dH/dd=1-d/\sqrt{d^2-R^2}$.

The collapse begins abruptly. With $d=R+\varepsilon$ and $0<\varepsilon\ll R$,

$$H=R+\varepsilon-\sqrt{2R\varepsilon+\varepsilon^2}\approx R-\sqrt{2R\varepsilon},$$

and the initial rate of loss is infinite. The reason is the shape at $d=R$, where the profile near the axis is

$$z=-\sqrt{R^2-(R-\rho)^2}=-\sqrt{2R\rho-\rho^2}\approx-\sqrt{2R\rho}.$$

This is a needle: at a distance $\Delta$ below its tip its radius is only $\Delta^2/(2R)$. A very small lateral removal takes away much height.

## (e) The cost of smoothing

**Problem.** How much must be etched to reach a chosen height $H<R$? What happens at large $d$?

**Solution.** Write $d-H=\sqrt{d^2-R^2}$ and square:

$$d^2-2dH+H^2=d^2-R^2\quad\Longrightarrow\quad d=\frac{R^2+H^2}{2H}.$$

Squaring has introduced no false root, because $d-H=(R^2-H^2)/(2H)$ is positive, as the square root requires.

For large $d$, multiply and divide $H$ by $d+\sqrt{d^2-R^2}$. The numerator becomes $d^2-(d^2-R^2)=R^2$, so

$$H=\frac{R^2}{d+\sqrt{d^2-R^2}} .$$

With $\sqrt{d^2-R^2}\approx d-R^2/(2d)$ the denominator is $2d\,[1-R^2/(4d^2)]$, and

$$H\approx\frac{R^2}{2d}\left(1+\frac{R^2}{4d^2}\right).$$

The height decays as $1/d$. In this regime, halving the remaining height takes about twice the total recession.

## (f) A pit instead of a bump

**Problem.** Replace the bump by a hemispherical pit of radius $R$. Does etching remove it?

**Solution.** The gas region is now the half-space $z\ge0$ together with the ball of radius $R$ about the origin. A point is within $d$ of this union if it is within $d$ of either part. The etched gas region is therefore the half-space $z\ge-d$ together with a ball of radius $R+d$. The bottom of the pit is at $-(R+d)$ and the flat at $-d$, so the depth is

$$-d-[-(R+d)]=R$$

for every $d$. The opening lies where the larger sphere meets $z=-d$, at radius $\sqrt{(R+d)^2-d^2}=\sqrt{R^2+2Rd}$. The pit becomes wider and gentler, but no shallower. The bottom stays level and, unlike the top of the bump, is never overtaken by attack from the side. Within this model isotropic etching lowers bumps and leaves the depth of such pits unchanged.

## (g) An alumina film

**Problem.** A 20 nm film of amorphous Al2O3 carries a bump with $R=5$ nm. It is etched with HF and trimethylaluminium near 300 °C, at $a=0.05$ nm per cycle. How many cycles bring the bump down to 1 nm, and what does this cost in film?

**Solution.** The required recession is

$$d=\frac{5^2+1^2}{2\times1}\ \text{nm}=13\ \text{nm},$$

which takes $13/0.05=260$ cycles and leaves $20-13=7$ nm of film.

In the ideal model the first $5/0.05=100$ cycles do not lower the bump at all. The next 20 cycles, to $d=6$ nm, bring it from 5 nm to 2.68 nm. At $d=10$ nm it stands at 1.34 nm. The last 3 nm of etching therefore gain only 0.34 nm.

At the target the slope at the tip is $5/\sqrt{13^2-5^2}=5/12=0.417$, an angle of 22.6° from the horizontal. The leading large-depth form gives $R^2/(2d)=0.96$ nm, about 4% below the full result. Reaching 0.5 nm would take $(25+0.25)/1=25.25$ nm, more than the whole film.

Two numerical checks bear on these results. In the first, the surface was located by a direct search for the nearest point of the original boundary, at six depths from 1 to 13 nm and seven distances from the axis up to 7 nm. It agrees with the profile of part (c) within $3.1\times10^{-8}$ nm. The second stepped the front equation of part (a) forward from the hemisphere on a grid of spacing 0.01 nm. It gives heights of 5.000, 1.372 and 1.020 nm at $d=2.5$, 10 and 13 nm, against 5.000, 1.340 and 1.000 nm from the formula.

At $d=5$ nm the stepped front gives 4.770 nm instead of 5 nm. Part (d) shows why this case is hard for a grid: 0.23 nm below its tip, the needle has a radius of $0.23^2/10\approx0.005$ nm, half a grid spacing. That match is special to this grid, because the error is set mainly by the stepping scheme, which smears the steep sides of the needle. The smeared width grows as the square root of the spacing, and the height lost as the square root of that width. The error therefore falls only about as the fourth root of the spacing: halving the spacing lowers it by some 16%.

## (h) What a real etch changes

**Problem.** Estimate the effects of curvature, surface energy, shadowing and atomic size in this example.

**Solution.** *Curvature.* Suppose saturation fixes the volume removed per unit area, rather than the depth. Let $\kappa$ be the sum of the principal curvatures, positive on a convex solid. At depth $x$ below a surface element the parallel area is smaller by the factor $1-\kappa x$, to first order. The volume removed per area is then $x-\kappa x^2/2$. Setting this equal to $a$ gives

$$x\approx a\left(1+\frac a2\kappa\right).$$

On the cap $\kappa=2/r$, so the relative excess is $a/r$, with $r\approx R-d$. The height lost is

$$\int_0^d\frac{a}{R-d'}\,dd'=a\ln\frac{R}{R-d},$$

which is $0.05\ln2\approx0.035$ nm at $d=2.5$ nm. A cycle-by-cycle volume balance on the sphere and the stepped front with this correction both give a height of 4.965 nm, in agreement.

The logarithm grows as $d\to R$, where the expansion fails. Integrating $dr/dd=-(1+a/r)$ down to $r=0$ shows the cap vanishing near $d=R-a\ln(1+R/a)\approx4.77$ nm, so the collapse starts about five cycles early. The corrected front at $d=R$ gives 4.3 nm, but the grid does not resolve the needle. The figure shows sensitivity and is not a reliable height. At 10 and 13 nm the correction changes the computed height by about 0.01 nm. This is less than the grid error, so the calculation does not establish the size or sign of the curvature effect on the final height. The fillet is concave in the meridian plane, with curvature $-1/d$, but convex around the axis, with curvature $(R-\rho)/(d\rho)$. The sum is $\kappa=(R-2\rho)/(d\rho)$, so the fillet is etched more slowly for $\rho>R/2$ and faster for $\rho<R/2$, and along the path from the rim to the tip the two contributions largely cancel. The length $a/2$ follows from the fixed-volume assumption alone. If the removal depends on a fluorinated layer thicker than $a$, the curvature effect in a real process can be larger.

*Surface energy.* Removing volume $\Omega$ from a sphere of radius $r$ reduces its area by $2\Omega/r$, because $dA/dV=8\pi r\,dr/(4\pi r^2dr)=2/r$. The energy released per formula unit is $2\gamma\Omega/r$. With rough values $\gamma=1$ J/m² and a density of 3 g/cm³, $\Omega=0.056$ nm³ and the energy at $r=5$ nm is about 0.14 eV. This is nearly three times $kT=0.049$ eV at 573 K. If the removal were limited by an unsaturated activated step, and all this energy lowered its barrier, the bump would etch more than ten times faster than the flat and the height law would fail. The law relies on saturation to fix the amount removed per cycle.

*Shadowing.* At 0.1 Torr, with a rough collision diameter of 0.4 nm, the mean free path is about 0.8 mm. Molecules therefore cross the neighbourhood of the bump in straight lines. Beside the foot the initially vertical wall hides half of the sky, and the direct flux is halved. Take an exposure that leaves a fraction $e^{-6}=0.25\%$ of the open flat unreacted, and ignore molecules re-emitted from the walls. The foot is then left with $e^{-3}\approx5\%$ unreacted.

Suppose, pessimistically, that this 5% shortfall lasted for the first 100 cycles. Attack from the rim would lag by $\delta=0.05\times5=0.25$ nm. Replacing $d$ by $d-\delta$ in the position of the top raises it by about

$$\delta\,\frac{d}{\sqrt{d^2-R^2}}=0.25\times\frac{13}{12}\approx0.27\ \text{nm}.$$

The final height would then be near 1.3 nm instead of 1 nm. This is a very loose upper bound for one self-limiting step at the assumed exposure. The final tip is reached along the line from the rim at 22.6° from the vertical, where the surface faces mostly upward. There the open share of the direct flux is about 0.7 at the start, 0.84 at $d=1$ nm and 0.95 at $d=5$ nm. Summing the shortfall along this line gives a shift of only about 0.02 nm, or 0.04 nm if both half-reactions fall short equally. A longer exposure reduces this error.

*Atomic size and the real process.* The HF step fluorinates the alumina surface, and trimethylaluminium then removes the fluorinated layer as volatile products. An etch depth of 0.05 nm per cycle is a rough typical value near 300 °C; it varies with temperature and exposure, and the cycle count varies inversely with it. The required 13 nm recession does not depend on $a$ in the ideal model. Real processes break the assumption of equal, complete reaction everywhere, and shadowing at the assumed exposure shifts the height by a few hundredths of a nanometre, well inside the crude bound of 0.3 nm. The material is also discrete: the cube root of $\Omega$ is 0.38 nm, so the target height is only 2.6 formula-unit sizes. The calculated 1 nm is best read as a mean height, uncertain by at least a few tenths of a nanometre. A bump of another material, or one whose core is exposed during etching, needs a different calculation.

The full set of values is in the numerical output below.

## Numbers as computed

```
Bump radius R: 5.0 nm
Etch per cycle: 0.050 nm
Initial film thickness: 20.0 nm
Target height: 1.0 nm
Height law at d = 2.5 nm: 5.000 nm
Height law at d = 5.0 nm: 5.000 nm
Height law at d = 6.0 nm: 2.683 nm
Height law at d = 7.5 nm: 1.910 nm
Height law at d = 10.0 nm: 1.340 nm
Height law at d = 13.0 nm: 1.000 nm
Cycles to d = R: 100
Recession needed for target: 13.00 nm
Cycles needed for target: 260
Film left: 7.00 nm
Tip slope at target: 0.4167
Tip slope angle: 22.62 degrees
R^2/(2d) at target: 0.9615 nm
Recession for half the target height: 25.25 nm
Largest profile error, distance search: 3.1e-08 nm
Largest height error, distance search: 3.1e-08 nm
Front march: height without / with curvature correction
  d = 2.5 nm: 5.000 / 4.965 nm
  d = 5.0 nm: 4.770 / 4.295 nm
  d = 10.0 nm: 1.372 / 1.359 nm
  d = 13.0 nm: 1.020 / 1.012 nm
Sphere volume balance, height at d = R/2: 4.965 nm
Curvature length a/2: 0.025 nm
Temperature: 573 K
Thermal energy kT: 0.0494 eV
Surface energy (rough): 1.0 J/m2
Density (rough): 3.0 g/cm3
Volume per Al2O3 unit: 0.0564 nm3
Capillary energy per unit at R: 0.141 eV
Capillary energy / kT: 2.85
Size of Al2O3 unit: 0.384 nm
Target height / unit size: 2.61
Pressure: 0.1 Torr
Collision diameter (rough): 0.4 nm
Gas mean free path: 835 um
Open flux fraction at foot: 0.500
Exposure in saturation constants: 6.0
Unreacted share on open flat: 0.25 percent
Unreacted share at foot: 4.96 percent
```
